# Resonant potential of an excited atom above a polar insulator

An excited atom of a process plasma sits at height $z$ above a CaF$_2$ insulator that fills $z<0$. The goal is the resonant part of the surface potential due to transitions to lower states. Cover the text below each **Predict** line, commit to an answer, then read on.

## Conventions and definition

SI units and the time factor $e^{-i\omega t}$ are used. A dipole $\mathbf p$ at $\mathbf r'$ produces the field $\mathbf E(\mathbf r)=\mu_0\omega^2\,\mathsf G(\mathbf r,\mathbf r',\omega)\cdot\mathbf p$. The reflected part of $\mathsf G$ is $\mathsf G_1$. The insulator is local, isotropic and nonmagnetic with permittivity $\varepsilon(\omega)$, and the field starts in its ground state. Write $k=\omega/c$, $n=\sqrt\varepsilon$ with $\mathrm{Im}\,n\ge0$, and

$$\rho=\frac{\varepsilon-1}{\varepsilon+1}.$$

To second order in the coupling $-\hat{\mathbf d}\cdot\hat{\mathbf E}$, the position-dependent shift of state $n$ is a sum over transitions $n\to k$. Each term depends on the dipole element $\mathbf d=\langle n|\hat{\mathbf d}|k\rangle$ and on $\Omega=(E_k-E_n)/\hbar$. Call it $A(\Omega)$. A downward transition has $\Omega=-\omega_0$ with $\omega_0>0$. Its resonant part is defined by

$$A(-\omega_0)=-A(\omega_0)+U_{\rm res}.$$

Here $A(\omega_0)$ is the term of an upward transition with the same dipole and frequency. The claim is

$$\boxed{U_{\rm res}=-\mu_0\omega_0^2\,\mathbf d\cdot\mathrm{Re}\,\mathsf G_1(\mathbf r,\mathbf r,\omega_0)\cdot\mathbf d^*}$$

For a planar surface $\mathsf G_1(\mathbf r,\mathbf r,\omega)$ is diagonal, so only the $|d_i|^2$ enter. For an isotropic state, averaged over its magnetic substates and summed over those of the final level, $|d_i|^2=|\mathbf d|^2/3$.

## Route A: field fluctuations and an angular spectrum

**Step A1: the second-order sum.** Let $K(\omega)=\mu_0\omega^2\,\mathbf d\cdot\mathsf G_1(\mathbf r,\mathbf r,\omega)\cdot\mathbf d^*$. By the fluctuation-dissipation theorem at zero temperature, the surface-induced spectral density of the squared coupling is $(\hbar/\pi)\,\mathrm{Im}\,K(\omega)$. The intermediate state contains one field quantum $\hbar\omega$, so the energy denominator is $\hbar(\omega+\Omega)$:

$$A(\Omega)=-\frac1\pi\,\mathrm P\!\!\int_0^\infty\frac{\mathrm{Im}\,K(\omega)}{\omega+\Omega}\,d\omega .$$

**Predict.** For which sign of $\Omega$ does the integrand have a pole on the path, and what will the pole contribute?

**Step A2: rotate the path.** The pole occurs for $\Omega=-\omega_0$. Causality makes $K$ analytic in the upper half-plane, and the reality of the time response makes it real on the imaginary axis. Assume that $\varepsilon$ tends to 1 fast enough at high frequency for the large arc to vanish. Turning the path onto the imaginary axis leaves a half-residue at $\omega_0$:

$$\mathrm P\!\!\int_0^\infty\frac{K(\omega)}{\omega-\omega_0}d\omega=i\pi K(\omega_0)+\int_0^\infty\frac{K(i\xi)}{i\xi-\omega_0}\,i\,d\xi .$$

Take the imaginary part and multiply by $-1/\pi$:

$$A(-\omega_0)=-\mathrm{Re}\,K(\omega_0)+\frac1\pi\int_0^\infty\frac{\omega_0K(i\xi)}{\xi^2+\omega_0^2}\,d\xi .$$

For $\Omega=+\omega_0$ there is no pole, and the same rotation gives

$$A(\omega_0)=-\frac1\pi\int_0^\infty\frac{\omega_0K(i\xi)}{\xi^2+\omega_0^2}\,d\xi .$$

The integrals cancel in the sum $A(-\omega_0)+A(\omega_0)$. Hence $U_{\rm res}=-\mathrm{Re}\,K(\omega_0)$, which is the boxed formula.

**Step A3: build the reflected field.** Weyl's expansion writes the dipole field as plane waves with in-plane wave number $q$ and normal wave number $\beta=\sqrt{k^2-q^2}$, $\mathrm{Im}\,\beta\ge0$. Each wave returns with its Fresnel coefficient and the factor $e^{2i\beta z}$. With $\beta_1=\sqrt{\varepsilon k^2-q^2}$, $\mathrm{Im}\,\beta_1\ge0$,

$$r_s=\frac{\beta-\beta_1}{\beta+\beta_1},\qquad r_p=\frac{\varepsilon\beta-\beta_1}{\varepsilon\beta+\beta_1}.$$

The $p$-polarisation vectors of upward and downward waves are $(q\hat{\mathbf z}\mp\beta\hat{\mathbf q})/k$. Averaging over the in-plane direction removes the mixed terms:

$$G_{1,xx}=G_{1,yy}=\frac{i}{8\pi}\int_0^\infty\frac{q\,dq}{\beta}e^{2i\beta z}\Big(r_s-\frac{\beta^2}{k^2}r_p\Big),$$

$$G_{1,zz}=\frac{i}{4\pi}\int_0^\infty\frac{q\,dq}{\beta}e^{2i\beta z}\,\frac{q^2}{k^2}r_p .$$

**Predict.** At small $kz$, which $q$ dominate, and which polarisation survives?

**Step A4: near zone.** The factor $1/z$ sets the scale of $q$, so $q\gg k$. At fixed $\varepsilon\ne-1$ this gives $\beta\to iq$, $r_s\to0$ and $r_p\to\rho$. Then

$$G_{1,xx}\to\frac{\rho}{8\pi k^2}\int_0^\infty q^2e^{-2qz}dq=\frac{\rho}{32\pi k^2z^3},\qquad G_{1,zz}\to2G_{1,xx}.$$

The trace is $\rho/(8\pi k^2z^3)$. For an isotropic state, with $\mu_0c^2=1/\varepsilon_0$,

$$\boxed{U_{\rm res}\to-\frac{|\mathbf d|^2}{24\pi\varepsilon_0z^3}\,\mathrm{Re}\,\frac{\varepsilon(\omega_0)-1}{\varepsilon(\omega_0)+1}}$$

**Step A5: far zone.** Use $\beta$ as the variable, with $q\,dq/\beta=-d\beta$. The path runs from $i\infty$ through 0 to $k$. For $\mathrm{Im}\,\varepsilon>0$ the coefficients are smooth along it, so one integration by parts isolates the endpoint $\beta=k$ at order $1/z$. There $r_s=-r_p=(1-n)/(1+n)$, and

$$G_{1,xx}\to\frac{1-n}{1+n}\,\frac{e^{2ikz}}{8\pi z}.$$

The factor $q^2$ vanishes at this endpoint, so $G_{1,zz}$ has no $1/z$ term. For an isotropic state,

$$\boxed{U_{\rm res}\to\frac{\mu_0\omega_0^2|\mathbf d|^2}{12\pi z}\,\mathrm{Re}\Big[\frac{n-1}{n+1}\,e^{2i\omega_0z/c}\Big]}$$

Writing $(n-1)/(n+1)=|R|e^{i\varphi}$ turns the bracket into $|R|\cos(2\omega_0z/c+\varphi)$. For real $n>1$ the phase $\varphi$ is zero.

## Route B: an oscillator and its mirror image

**Step B1: the classical shift.** Replace the atom by a charge $q_e$ of mass $m$, bound harmonically along a unit vector $\mathbf u$. Its dipole $p$ is driven by its own reflected field:

$$\omega_0^2-\omega^2=\frac{q_e^2}{m}\,\mu_0\omega^2\,\mathbf u\cdot\mathsf G_1(\mathbf r,\mathbf r,\omega)\cdot\mathbf u .$$

To first order in $\mathsf G_1$, the real frequency shift is

$$\delta\omega=-\frac{q_e^2}{2m\omega_0}\,\mu_0\omega_0^2\,\mathbf u\cdot\mathrm{Re}\,\mathsf G_1\cdot\mathbf u .$$

**Predict.** The quantum oscillator in its first excited state can go down or up. How can one classical shift reveal the downward resonant part?

**Step B2: count the transitions.** The Heisenberg equations of an oscillator coupled to a linear medium have the classical form. The spacing of its two lowest levels therefore shifts by $\hbar\,\delta\omega$. Let $A(\pm\omega_0)$ belong to the dipole element $d_{10}$, with $d_{10}^2=\hbar q_e^2/(2m\omega_0)$.

- The ground level has one upward transition and shifts by $A(\omega_0)$.
- The first excited level has an upward transition of strength $2d_{10}^2$ and a downward one of strength $d_{10}^2$. It shifts by $2A(\omega_0)+A(-\omega_0)$.

The difference is $A(\omega_0)+A(-\omega_0)$, which is $U_{\rm res}$ by definition. So

$$U_{\rm res}=\hbar\,\delta\omega=-\mu_0\omega_0^2d_{10}^2\,\mathbf u\cdot\mathrm{Re}\,\mathsf G_1\cdot\mathbf u .$$

At second order a transition enters through its dipole and frequency alone. The result thus carries over to any atom, and adding the components $|d_i|^2$ gives the boxed general formula.

**Step B3: near zone from an image.** For $kz\to0$ at fixed $\varepsilon\ne-1$ the reflected field is electrostatic. Put a charge $Q$ above the surface and an image $-\rho'Q$ at the mirror point. Below the surface, use the field of a charge $(1-\rho')Q$ at the original point. The potential is continuous. Continuity of the normal displacement requires $1+\rho'=\varepsilon(1-\rho')$, so $\rho'=\rho$.

**Predict.** What are the images of a parallel and of a perpendicular dipole?

They are $-\rho p$ and $+\rho p$, both at distance $2z$. Their fields along the original dipole are

$$E_\parallel=\frac{\rho p}{32\pi\varepsilon_0z^3},\qquad E_\perp=\frac{2\rho p}{32\pi\varepsilon_0z^3}.$$

Insert these reflected fields into $U_{\rm res}$. For an isotropic state the weights add to $(1+1+2)/3=4/3$, and the near-zone formula with $24\pi$ follows.

**Step B4: far zone from a ray.** At large $kz$, stationary phase selects the ray that returns along the surface normal. A parallel dipole sends out the far field $\mu_0\omega^2p\,e^{iks}/(4\pi s)$ after a path $s$. Set $s=2z$ and multiply by the normal-incidence coefficient $(1-n)/(1+n)$. A perpendicular dipole sends no far field along the normal. With $|\mathbf d_\parallel|^2=2|\mathbf d|^2/3$, the far-zone formula follows again.

## When is the resonant term repulsive?

**Predict.** Before doing the algebra, guess which property of $\varepsilon$ fixes the sign in the near zone.

Multiply numerator and denominator of $\rho$ by $\varepsilon^*+1$:

$$\mathrm{Re}\,\rho=\frac{|\varepsilon|^2-1}{|\varepsilon+1|^2}.$$

The near-zone term is repulsive when $|\varepsilon(\omega_0)|<1$. As $\mathrm{Im}\,\varepsilon\to0$ this becomes $-1<\mathrm{Re}\,\varepsilon<1$.

Now model the insulator with one lattice oscillator, used at the transition frequency:

$$\varepsilon(\omega)=\varepsilon_\infty+\frac{\varepsilon_s-\varepsilon_\infty}{1-\omega^2/\omega_T^2-i\gamma\omega/\omega_T^2}.$$

The room-temperature inputs are $\varepsilon_s=$ 6.799 (compiled value, Andeen 1971) and $\varepsilon_\infty=$ 2.045 (compiled value, Kaiser 1962). The assumed oscillator parameters are $\hbar\omega_T=$ 32 meV and $\hbar\gamma=$ 1 meV.

Without damping, $\varepsilon=-1$ and $\varepsilon=1$ occur at

$$\omega_S=\omega_T\sqrt{\frac{\varepsilon_s+1}{\varepsilon_\infty+1}},\qquad \omega_1=\omega_T\sqrt{\frac{\varepsilon_s-1}{\varepsilon_\infty-1}}.$$

At $\omega_S$ the undamped coefficient $\rho$ has a pole. Above $\omega_T$ the undamped $\varepsilon$ rises with frequency, so the repulsive interval of the near-zone term extends from $\omega_S$ to $\omega_1$. In this model it runs from 51.2 meV to 75.4 meV.

**Predict.** Two model atoms have assumed transition energies of 45 meV and 55 meV. For which one is the resonant term repulsive?

Both have an assumed dipole $|\mathbf d|$ of 10 debye and an isotropic excited state, and both sit at $z=$ 100 nm. The near-zone formula, with damping included, gives:

| $\hbar\omega_0$ (meV) | $\mathrm{Re}\,\varepsilon$ | $\mathrm{Im}\,\varepsilon$ | $\mathrm{Re}\,\rho$ | $U_{\rm res}$ (eV) |
|---|---|---|---|---|
| 45 | −2.81 | 0.218 | 2.09 | −2.17 × 10⁻⁸ |
| 55 | −0.386 | 0.0668 | −2.22 | 2.31 × 10⁻⁸ |

The first transition lies below $\omega_S$, and its resonant term is attractive. The second lies above $\omega_S$, and its resonant term is repulsive. For the second, $kz=$ 0.0279, which is below one tenth. In its far zone the cosine repeats every $\pi c/\omega_0=$ 1.13 × 10⁴ nm. These energies and lengths belong to the model atoms and the assumed oscillator.

## What each route assumes

**Both routes** assume second-order coupling to an electric dipole, a field initially in its ground state, and a linear, local, planar half-space. The near zone means $kz\to0$ at fixed $\varepsilon\ne-1$; the far zone means $kz\to\infty$ at fixed $\varepsilon$.

**Route A** also assumes the fluctuation-dissipation theorem, analyticity of the reflected response in the upper half-plane, its reality in time, and a vanishing large arc. Its limits come from the Fresnel integral, with $\mathrm{Im}\,\varepsilon>0$ in the far zone.

**Route B** also assumes that the oscillator's shift is small enough for first order in $\mathsf G_1$. It transfers the result to other atoms because each second-order term depends on the dipole and frequency of its transition alone. Its limits come from electrostatic images and from stationary phase. It needs neither the fluctuation spectrum nor the rotation of a frequency integral.